# Static polarizability of an electron in a one-dimensional delta well, part 2

How far does a field shift a bound electron, and what permittivity does an insulating film of such electrons have? The model is an electron of mass $m$ and charge $-e$ in a delta well on a line, with a field $F$ along the line:

$$H=-\frac{\hbar^2}{2m}\frac{d^2}{dx^2}-\frac{\hbar^2\kappa}{m}\delta(x)+eFx .$$

Without a field the state is $\sqrt\kappa\,e^{-\kappa|x|}$, with decay constant $\kappa$ and binding energy $B=\hbar^2\kappa^2/(2m)$. In a field the energy is $\hbar^2\kappa^2/m$ times a number $\epsilon(\phi)$, where $\phi=meF/(\hbar^2\kappa^3)$ is the reduced field. The unit well has $\kappa=1$ in atomic units ($\hbar=m=e=4\pi\varepsilon_0=1$).

The polarizability $\alpha$ is defined by the dipole moment $d=\alpha F$ for small $F$, so the quadratic energy is $-\alpha F^2/2$. Perturbation theory gives $\epsilon=-\tfrac12-\tfrac58\phi^2$ for weak fields, and hence

$$\boxed{\alpha=\frac{5me^2}{4\hbar^2\kappa^4}}$$

At fixed binding energy this reads

$$\alpha=\frac{5\hbar^2e^2}{16\,mB^2}.$$

If $m$ is the free electron mass, division by $4\pi\varepsilon_0$ gives the polarizability volume, with the Bohr radius $a_0$:

$$\alpha_V=\frac{5}{4a_0\kappa^4}.$$

A field at right angles to the line does nothing. The three-dimensional zero-range well, an attractive point that acts on spherically symmetric waves alone, has one fifth of this polarizability at equal $\kappa$, in every direction.

However weak the field, the electron can tunnel out, so the level is a resonance with a complex energy, and it must be asked what $\alpha$ then means. For the unit well, let $\beta=(2\phi)^{1/3}$ and $z=-2\epsilon/\beta^2$. The wave function is built from the Airy functions Ai and Bi, which solve $y''=zy$ and have the Wronskian $1/\pi$. A wave that decays on the right and travels outwards on the left requires the exact condition

$$2\pi\,\mathrm{Ai}(z)\,[\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)]=\beta .$$

### Expanding the exact condition

A weak field means large $z$. The product $P=\mathrm{Ai}\,\mathrm{Bi}$ obeys an equation of its own. From $y''=zy$ for both factors, $P''=2zP+2\,\mathrm{Ai}'\mathrm{Bi}'$. Since $(\mathrm{Ai}'\mathrm{Bi}')'=zP'$, one more derivative gives

$$P'''=4zP'+2P .$$

For large $z$ the factors behave as $z^{-1/4}e^{\mp\frac23z^{3/2}}$, and the Wronskian fixes the product of their prefactors at $1/(2\pi)$. So I set

$$P=\frac{1}{2\pi\sqrt z}\left(1+\frac{c_1}{z^3}+\frac{c_2}{z^6}+\dots\right).$$

Inserting this and comparing equal powers of $z$ gives, with $c_0=1$,

$$c_{n+1}=\frac{(3n+\frac12)(3n+\frac32)(3n+\frac52)}{12(n+1)}\,c_n,$$

hence $c_1=5/32$ and $c_2=\tfrac{231}{64}\cdot\tfrac{5}{32}=1155/2048$.

Let $w=\sqrt{-2\epsilon}$. Then $\beta\sqrt z=w$ and $z^{-3}=4\phi^2/w^6$. Leaving aside the term with $\mathrm{Ai}^2$, which is exponentially small, the condition becomes

$$w=1+\frac58\frac{\phi^2}{w^6}+\frac{1155}{128}\frac{\phi^4}{w^{12}}+\dots$$

To order $\phi^2$, $w=1+\tfrac58\phi^2$ and so $w^{-6}=1-\tfrac{15}{4}\phi^2$. The coefficient of $\phi^4$ in $w$ is then $\tfrac{1155}{128}-\tfrac{75}{32}=\tfrac{855}{128}$. Squaring, the coefficient of $\phi^4$ in $w^2$ is $\tfrac{25}{64}+\tfrac{855}{64}=\tfrac{55}{4}$, and

$$\epsilon=-\frac{w^2}{2}=-\frac12-\frac58\phi^2-\frac{55}{8}\phi^4-\dots$$

The quadratic term is the one found before. The quartic term is $11\phi^2$ times as large, which makes the condition for a weak field quantitative. The ratio $c_{n+1}/c_n$ grows as $\tfrac94n^2$, so the series for $P$ converges for no finite $z$. It is asymptotic: a few terms describe a weak field well. The polarizability is the quadratic coefficient of such an expansion.

The exact condition was solved numerically at $\phi=0.005$. The real part of the energy shift, divided by $-\phi^2/2$, is 1.25034. The expansion predicts $\tfrac54+\tfrac{55}{4}\phi^2$, which is the same to the digits shown. The quartic coefficient extracted from this solution is $-6.883$, against $-55/8=-6.875$.

### The escape rate

The term with $\mathrm{Ai}^2$ gives the decay. For large $z$, $2\pi\,\mathrm{Ai}^2\approx e^{-\frac43z^{3/2}}/(2\sqrt z)$, and $z^{3/2}=w^3/(2\phi)$. It therefore adds $\tfrac i2e^{-2/(3\phi)}$ to $w$ at leading order. The energy $-w^2/2$ gains the imaginary part $-\tfrac12e^{-2/(3\phi)}$. The probability of finding the electron in the well decays at minus twice this imaginary part, and in ordinary units

$$\Gamma=\frac{\hbar\kappa^2}{m}\exp\left(-\frac{2}{3\phi}\right).$$

At $\phi=0.01$ the exact rate is 0.983 of this leading formula. The exponential has no expansion in powers of $\phi$, which is why perturbation theory sees a stable level.

### From one well to a permittivity

Now place $N$ wells per unit volume in a film, with axes in random directions. I use polarizability volumes and fields in units with $4\pi\varepsilon_0=1$. A well whose axis makes an angle $\theta$ with the field responds to the component $F\cos\theta$, and its dipole has the component $\alpha_VF\cos^2\theta$ along the field. The average over directions is $\alpha_V/3$.

The field that acts on a well is not the average field $E$ in the film, because the neighbouring dipoles add to it. Take a site in a cubic lattice of equal dipoles and draw a sphere around it. The dipoles inside the sphere give no net field at its centre, by cubic symmetry. Those outside act as a medium of uniform polarization $P$ with a spherical hole. The wall of the hole carries the surface charge $-P\cos\theta$, whose field at the centre, along $P$, is

$$\int_0^\pi P\cos^2\theta\;2\pi\sin\theta\,d\theta=\frac{4\pi}{3}P .$$

So the local field is $F_{\rm loc}=E+\tfrac{4\pi}{3}P$. A direct sum for a slab of dipoles normal to its faces tests this. It used nine lattice planes, each summed to a radius of 300 spacings with the remainder integrated, and gave 1.00000 times the predicted excess. For wells with random axes the same local field is a mean-field assumption, since it replaces each neighbour by an average one. It leaves out the extra mutual polarization of neighbours whose axes happen to line up, and the error grows quickly with $N\alpha_V$. For point dipoles with random axes on a simple cubic lattice, solving the coupled equations directly gives $k\approx1.64$ where the formula below gives 1.60, and $k\approx3.6$ where it gives 2.51.

With $P=N\tfrac{\alpha_V}{3}F_{\rm loc}$ and

$$y=\frac{4\pi N\alpha_V}{9},$$

the local field obeys $F_{\rm loc}=E+yF_{\rm loc}$, so $F_{\rm loc}=E/(1-y)$. The permittivity relative to vacuum is

$$k=1+\frac{4\pi P}{E}=1+\frac{3y}{1-y}=\frac{1+2y}{1-y}.$$

For a dilute film this tends to $1+3y$, the sum of independent contributions. At $y=1$ it diverges. Near that point a small error in the assumed local field changes $k$ greatly, so the formula is not reliable there.

### Numbers for an oxide-like film

I take round parameters in the rough regime of a silicon dioxide interlayer film. The binding energy is 10 eV, comparable with the band gap. The density is 0.35 electrons per cubic angstrom, which counts sixteen valence electrons per SiO₂ unit. The field is 1 MV/cm and the temperature 400 K.

The binding energy gives $\kappa=1.620$ Å⁻¹, a decay length of 0.617 Å. Then $5/(4\kappa^4)=0.1814$ Å⁴, and division by the Bohr radius gives

$$\alpha_V=0.343\ \text{Å}^3,$$

or $3.82\times10^{-41}$ C m²/V. The film has

$$y=\frac{4\pi(0.35)(0.3429)}{9}=0.168,\qquad k=\frac{1+0.335}{1-0.168}=1.60 .$$

The local field is $1/(1-0.168)=1.20$ times the film field, or 1.20 MV/cm. A well aligned with it acquires a dipole of $2.86\times10^{-4}$ e Å, so its electron moves on average by less than a thousandth of the decay length. With the local field written as $1.20\times10^{-2}$ V/Å, the energy shift is

$$-\tfrac12(2.86\times10^{-4})(1.20\times10^{-2})\ \text{eV}=-1.7\times10^{-6}\ \text{eV}.$$

### What the model leaves out

For a well taken in isolation, nonlinearity, escape by tunnelling and heat do not matter at these numbers. Tunnelling between neighbouring wells is a different matter and is taken up below. The quartic energy is $1.5\times10^{-6}$ of the quadratic one. The escape rate is about $10^{-764}$ per second, and still about $10^{-62}$ per second at 10 MV/cm, a rough breakdown field. Both rates use the local field along the whole escape path. The average field, which is weaker, would be more appropriate there and would make them smaller still. The thermal energy is 0.0345 eV, and the Boltzmann factor for 10 eV is about $10^{-126}$. In equilibrium the fraction of electrons set free scales as the square root of this factor, which is still negligible. The exponent depends on the mass and the binding: with a mass of $0.5\,m$ the rate at 10 MV/cm is about $10^{-28}$ per second. Field or thermal ionization of isolated wells bound by 10 eV therefore cannot account for breakdown. In a real film other processes act, such as injection from the electrodes or conduction through defects.

The shape of the binding and the mass matter far more. In the following comparisons the binding energy and the density are held fixed.

- A square well 1 Å wide, with a depth of 19.6 eV, has 1.54 times the polarizability of the delta well and gives $k=2.04$.
- Three-dimensional zero-range wells have $\alpha_V=0.069$ Å³ in every direction and give $k=1.34$.
- An electron mass of $0.5\,m$ doubles the polarizability, in line with $\alpha\propto1/(mB^2)$, and gives $k=2.51$ in the mean-field formula, which at this polarizability already underestimates $k$ for random axes.

The wells are also not separate. For two parallel wells on one line at distance $D$, the product of the wave functions integrates to $\kappa De^{-\kappa D}$ between the wells and $\tfrac12e^{-\kappa D}$ on each outer side, so the overlap is $(1+\kappa D)e^{-\kappa D}$. At $N^{-1/3}=1.42$ Å, the spacing of a simple cubic lattice with this density, it is 0.33. That is not small. The even and odd states of such a pair decay with rates $q=\kappa(1\pm e^{-qD})$, which puts the levels at $-11.7$ and $-7.4$ eV. This splitting of 4.3 eV is far larger than the energy $eF_{\rm loc}D\approx0.017$ eV. A long chain of parallel wells has a band from about $-13.3$ to $-3.5$ eV. If that band is full, the polarizability per electron falls to about half of the isolated value. If it is half full, as for one electron per well with both spin states available and no repulsion between electrons, the chain is a metal and its polarizability grows without bound with its length. Treating the wells as independent therefore assumes that hopping between them is blocked, and the effect of the overlap on $k$ has not been computed here.

A real oxide film has a permittivity of roughly 2 from its electrons and roughly 4 in a static field. The model value of 1.60 belongs beside the first of these, and is of the right order. This does not confirm the line model. An electron confined to a randomly oriented line has on average only one third of the oscillator strength along the field that an electron free to move in space has. Giving all sixteen valence electrons the same binding energy is crude: in this model the deeper ones respond less. A real film also breaks the assumption that nothing but electrons moves. In a static field the ions shift as well. If electronic and ionic polarizabilities add in the same local field, each contributes to $(k-1)/(k+2)$, which is 0.25 for $k=2$ and 0.50 for $k=4$. The ions then supply about half of the total polarizability, and so about half of the polarization. Leaving them out lowers $k-1$ by about two thirds, from roughly 3 to roughly 1, because the local field that acts on the electrons falls as well.

For the design of a low-permittivity film the model says this much: at fixed mass, the electronic part of $k$ falls when $N/B^2$ falls, that is, with fewer electrons per volume or with deeper binding. This holds for weak fields, for zero-range wells that respond independently in a common local field, and for a film that is uniform on the scale of many wells. Pores much larger than the well spacing break the last condition, and the permittivity then depends on their shape as well as on the mean density. The zero range matters too: in a well of fixed finite width the electron cloud cannot shrink much below that width, so deeper binding lowers the polarizability more slowly than $1/B^2$.

The numerical output that follows lists the main computed values. The directly solved $k$ for random axes, the levels and polarizabilities of pairs and chains of wells, and the escape rate for a mass of $0.5\,m$ come from separate calculations and are not in it.

## Computed values

```
CHECKS, kappa = 1 unless stated (atomic units)
alpha, formula: 1.25000
alpha, grid diagonalization: 1.25021
alpha, Airy resonance at F = 0.005: 1.25034
alpha*kappa^4, sum over states, kappa = 0.8: 1.25000
mean excitation energy / binding energy: 1.6000
F^4 energy coefficient, Airy: -6.8833; formula: -6.8750
escape rate, Airy / leading formula, F = 0.01: 0.9832
slab local-field excess / (4 pi P/3): 1.00000
EXAMPLE INPUTS (round, rough oxide-film regime)
binding energy: 10.0 eV
electron density: 0.35 per cubic angstrom
film field: 1.0 MV/cm
temperature: 400 K
EXAMPLE RESULTS
kappa: 1.6201 1/angstrom
decay length 1/kappa: 0.6173 angstrom
alpha volume along the line: 0.3429 angstrom^3
alpha in SI: 3.8152e-41 C m^2/V
orientation average alpha/3: 0.1143 angstrom^3
y = 4 pi N alpha/9: 0.1676
electronic permittivity k of the model: 1.604
local field: 1.201 MV/cm
induced dipole, aligned well: 2.861e-04 e angstrom
energy shift, aligned well: -1.718e-06 eV
NEGLECTED EFFECTS
well spacing N^(-1/3): 1.419 angstrom
overlap of neighbouring parallel wells: 0.331
square well width: 1.0 angstrom; depth: 19.63 eV
alpha square well / alpha delta well: 1.539
k with square wells: 2.042
alpha of 3D zero-range well: 0.0686 angstrom^3
k with 3D zero-range wells: 1.335
alpha ratio for mass 0.5 m, same binding: 2.000
k with mass 0.5 m: 2.512
rough oxide k: electronic 2, static 4
ionic share of (k-1)/(k+2), rough: 0.50
fourth-order / second-order energy: 1.51e-06
log10(escape rate in 1/s) at film field: -764
rough breakdown field: 10 MV/cm
log10(escape rate in 1/s) at breakdown field: -62
thermal energy kT: 0.0345 eV
log10 of Boltzmann factor exp(-binding/kT): -126
```
